# Diffusion-Limited Capture by a Toroidal Loop Core and an Absorbing Disc: verification in Python

```python
"""
Result under test: a thin absorbing torus captures diffusing defects at the rate
    J = 4 pi^2 D C R / ln(8 R/r),
whereas an absorbing disc of radius R captures 8 D R C.
D: diffusivity; C: distant concentration; R: loop radius; r: core tube radius.
Capture length a is defined by J = 4 pi D C a and equals the capacitance in
units where a unit charge has potential 1/distance.
The torus is solved numerically with source rings placed inside its tube.
Material inputs are rough round values for end-of-range loops in silicon.
"""
import numpy as np
from scipy import constants
from scipy.integrate import quad
from scipy.optimize import brentq
from scipy.special import ellipkm1, i0, k0
import mpmath as mp


def ring_potential(rho, z, ring_radius, ring_height):
    """Potential of a uniform ring of total strength one."""
    far2 = (rho + ring_radius)**2 + (z - ring_height)**2
    near2 = (rho - ring_radius)**2 + (z - ring_height)**2
    return 2 / np.pi * ellipkm1(near2 / far2) / np.sqrt(far2)


class Torus:
    """Absorbing torus with R = 1; attachment condition c = ell * dc/dn."""

    def __init__(self, eps, ell=0.0, count=16):
        self.eps = eps
        self.angles = 2 * np.pi * np.arange(count) / count
        self.source_rho = 1 + 0.4 * eps * np.cos(self.angles)
        self.source_z = 0.4 * eps * np.sin(self.angles)
        matrix = self.kernel(eps, self.angles)
        if ell > 0:
            h = 1e-4 * eps
            slope = (self.kernel(eps + h, self.angles)
                     - self.kernel(eps - h, self.angles)) / (2 * h)
            matrix = matrix - ell * slope
        self.strength = np.linalg.solve(matrix, np.ones(count))
        self.length = self.strength.sum()

    def kernel(self, distance, angles):
        rho = 1 + distance * np.cos(angles)
        z = distance * np.sin(angles)
        return ring_potential(rho[:, None], z[:, None],
                              self.source_rho[None, :], self.source_z[None, :])

    def potential(self, distance, angles):
        return self.kernel(distance, angles) @ self.strength

    def centre_concentration(self):
        distances = np.hypot(self.source_rho, self.source_z)
        return 1 - np.sum(self.strength / distances)


def thin_length(eps):
    return np.pi / np.log(8 / eps)


# Ring potential against direct integration of inverse distance.
direct = quad(lambda t: 1 / np.sqrt(1.3**2 + 1 + 0.2**2
                                  - 2 * 1.3 * np.cos(t)), 0, np.pi)[0] / np.pi
assert abs(direct - ring_potential(1.3, 0.2, 1.0, 0.0)) < 1e-9

# Near-ring expansion, including its variation around the tube.
psi = np.linspace(0, 2 * np.pi, 721)
small = 0.01
log_small = np.log(8 / small)
near_values = np.pi * ring_potential(1 + small * np.cos(psi),
                                    small * np.sin(psi), 1.0, 0.0)
near_formula = log_small - small * np.cos(psi) / 2 * (log_small - 1)
assert np.max(np.abs(near_values - near_formula)) < 5 * small**2 * log_small

# Boundary condition, total flux, rigorous bounds and error scaling.
errors = []
for eps_test in (0.1, 0.05, 0.025):
    torus = Torus(eps_test)
    middle = torus.angles + np.pi / len(torus.angles)
    assert np.max(np.abs(torus.potential(eps_test, middle) - 1)) < 1e-5
    flux_angles = 2 * np.pi * np.arange(256) / 256
    h = 1e-4 * eps_test
    slope = (torus.potential(eps_test + h, flux_angles)
             - torus.potential(eps_test - h, flux_angles)) / (2 * h)
    flux = np.mean(-slope * (1 + eps_test * np.cos(flux_angles)))
    flux *= 4 * np.pi**2 * eps_test
    assert abs(flux / (4 * np.pi * torus.length) - 1) < 1e-5
    surface = ring_potential(1 + eps_test * np.cos(psi),
                             eps_test * np.sin(psi), 1.0, 0.0)
    assert 1 / surface.max() < torus.length < 1 / surface.min()
    error = torus.length / thin_length(eps_test) - 1
    assert 0 < error < eps_test**2 * np.log(8 / eps_test) / 4
    errors.append(error)
assert 3.0 < errors[0] / errors[1] < 4.0
assert 3.0 < errors[1] / errors[2] < 4.0

# The proposed disc source must give potential one throughout the disc.
disc_length = 2 / np.pi
for position in (0.1, 0.5, 0.9):
    split = np.arcsin(position)

    def disc_integrand(t):
        return disc_length * np.sin(t) * ring_potential(
            position, 0.0, np.sin(t), 0.0)

    disc_potential = (quad(disc_integrand, 0, split)[0]
                      + quad(disc_integrand, split, np.pi / 2)[0])
    assert abs(disc_potential - 1) < 1e-6

# Equality of torus and disc, found from the numerical torus.
cross_numeric = 1 / brentq(lambda e: Torus(e).length - disc_length, 0.03, 0.1)
cross_thin = np.exp(np.pi**2 / 2) / 8
assert abs(cross_numeric / cross_thin - 1) < 0.03

# Example inputs: lengths in nm, energies in eV.
R = 10.0
r = 0.5
temperature = 1073.0
D_cm = 3e-7
C_cm = 5e10
C_equilibrium_cm = 5e8
D = D_cm * 1e14
C = C_cm * 1e-21
kT = constants.k * temperature / constants.e
eps = r / R
log_core = np.log(8 * R / r)
example = Torus(eps)
a_thin = R * thin_length(eps)
a_numeric = R * example.length
a_disc = R * disc_length
J_thin = 4 * np.pi**2 * D * C * R / log_core
J_numeric = 4 * np.pi * D * C * a_numeric
J_disc = 8 * D * R * C
assert abs(J_thin / J_numeric - 1) < 0.005
centre_thin = 1 - np.pi / log_core
centre_numeric = example.centre_concentration()
assert abs(centre_numeric - centre_thin) < 0.01

# Finite attachment: solve the mixed boundary condition on the torus.
attachment = 0.25
a_attach = R * Torus(eps, attachment / R).length
a_attach_formula = np.pi * R / (log_core + attachment / r)
assert abs(a_attach / a_attach_formula - 1) < 0.01

# Elastic drift near the core; interaction energy is kT*A*sin(theta)/s.
shear = 400.0
burgers = 0.3
poisson = 0.2
defect_volume = 0.005
A = (shear * burgers * (1 + poisson) * defect_volume
     / (3 * np.pi * (1 - poisson) * kT))
bessel_ratio = k0(A / (2 * r)) / i0(A / (2 * r))
r_eff = A * np.exp(np.euler_gamma) / 4 * np.exp(bessel_ratio)


def radial_part(s):
    return k0(A / (2 * s)) - i0(A / (2 * s)) * bessel_ratio


def drift_concentration(x, y):
    s = np.hypot(x, y)
    return radial_part(s) * np.exp(-A * y / (2 * s**2))


def reduced_energy(x, y):
    return A * y / (x**2 + y**2)


h = 1e-3
x0, y0 = 0.8, 0.6
laplacian = (drift_concentration(x0 + h, y0) + drift_concentration(x0 - h, y0)
             + drift_concentration(x0, y0 + h) + drift_concentration(x0, y0 - h)
             - 4 * drift_concentration(x0, y0)) / h**2
drift_term = 0.0
for dx, dy in ((h, 0.0), (0.0, h)):
    dc = drift_concentration(x0 + dx, y0 + dy) - drift_concentration(x0 - dx, y0 - dy)
    dv = reduced_energy(x0 + dx, y0 + dy) - reduced_energy(x0 - dx, y0 - dy)
    drift_term += dc * dv / (4 * h**2)
assert abs(laplacian + drift_term) < 1e-4
theta = 2 * np.pi * np.arange(512) / 512
for s in (1.2 * r, 4 * r):
    def on_circle(radius):
        return drift_concentration(radius * np.cos(theta), radius * np.sin(theta))
    step = 1e-4 * s
    derivative = (on_circle(s + step) - on_circle(s - step)) / (2 * step)
    inward = derivative - on_circle(s) * A * np.sin(theta) / s**2
    assert abs(s * np.mean(inward) - 1) < 1e-5
assert abs(radial_part(1e4 * r) - np.log(1e4 * r / r_eff)) < 1e-5
drift_change = log_core / np.log(8 * R / r_eff) - 1

# Equilibrium concentration at the core from the estimated loop energy.
fault_energy = 0.4
atomic_volume = 0.02
area_per_atom = atomic_volume / burgers


def loop_energy(radius):
    line = shear * burgers**2 * radius / (2 * (1 - poisson))
    return line * (np.log(8 * radius / r) - 1) + np.pi * radius**2 * fault_energy


h = 1e-3
energy_per_atom = ((loop_energy(R + h) - loop_energy(R - h)) / (2 * h)
                   / (2 * np.pi * R) * area_per_atom)
core_fraction = C_equilibrium_cm / C_cm * np.exp(energy_per_atom / kT)

# Square array of loops, each treated as a point: uniform sheet minus lattice sum.
# The neighbour factor is relative to the mean profile extrapolated to the layer.
alpha = 0.05
axis = np.arange(-130, 131)
X, Y = np.meshgrid(axis, axis)
distance = np.hypot(X, Y)
distance = distance[distance > 0]
M = np.pi**1.5 / alpha - np.sum(np.exp(-(alpha * distance)**2) / distance)
half = mp.mpf("0.5")
beta = (mp.zeta(half, mp.mpf(1) / 4) - mp.zeta(half, mp.mpf(3) / 4)) / 2
assert abs(M + float(4 * mp.zeta(half) * beta)) < 0.005
density_cm = 1e10
density = density_cm * 1e-14
surface_depth = 100.0
neighbour_factor = 1 / (1 - M * a_numeric * np.sqrt(density))
layer_surface_ratio = (4 * np.pi * density * a_numeric
                       * neighbour_factor * surface_depth)
atoms = np.pi * R**2 / area_per_atom
filling_time = atoms / J_numeric
diffusion_time = R**2 / D

print(f"Loop radius R = {R:.1f} nm; core radius r = {r:.2f} nm")
print(f"Temperature = {temperature:.0f} K; kT = {kT:.5f} eV")
print(f"Diffusivity D = {D_cm:.2e} cm2/s")
print(f"Distant concentration C = {C_cm:.2e} cm^-3")
print(f"Logarithm ln(8R/r) = {log_core:.4f} (no unit)")
print(f"Thin-torus capture length = {a_thin:.4f} nm = {10*a_thin:.3f} angstrom")
print(f"Numerical torus length = {a_numeric:.4f} nm = {10*a_numeric:.3f} angstrom")
print(f"Disc capture length = {a_disc:.4f} nm = {10*a_disc:.3f} angstrom")
print(f"Thin-torus capture rate = {J_thin:.5f} s^-1")
print(f"Numerical torus capture rate = {J_numeric:.5f} s^-1")
print(f"Disc capture rate = {J_disc:.5f} s^-1")
print(f"Rate ratio, thin torus/disc = {J_thin/J_disc:.4f} (no unit)")
print(f"Rate ratio, numerical torus/disc = {J_numeric/J_disc:.4f} (no unit)")
print(f"Crossover R/r: thin {cross_thin:.3f}, numerical {cross_numeric:.3f} (no unit)")
print(f"Centre c/C: thin {centre_thin:.4f}, numerical {centre_numeric:.4f} (no unit)")
for e, error in zip((0.1, 0.05, 0.025), errors):
    print(f"r/R = {e:.3f}: numerical/thin - 1 = {100*error:.4f} %")
print("Size table at fixed r; ratios numerical torus/disc have no unit")
for radius in (5.0, 10.0, 20.0, 50.0, 100.0):
    length = radius * Torus(r / radius).length
    ratio_inner = length / (disc_length * radius)
    ratio_outer = length / (disc_length * (radius + r))
    print(f"R = {radius:.0f} nm: disc R {ratio_inner:.4f}; disc R+r {ratio_outer:.4f}")
double_core = Torus(2 * r / R).length / example.length - 1
print(f"Rate change when r is doubled = {100*double_core:.2f} %")
print(f"Attachment length = {attachment:.2f} nm")
print(f"Rate change from attachment = {100*(a_attach/a_numeric-1):.2f} %")
print(f"Shear modulus = {shear:.0f} eV/nm3; Poisson ratio = {poisson:.2f}")
print(f"Burgers length = {burgers:.2f} nm; defect volume = {defect_volume:.4f} nm3")
print(f"Elastic length A = {A:.4f} nm; effective core = {r_eff:.4f} nm")
print(f"Rate change from elastic drift (straight-edge estimate) = {100*drift_change:.2f} %")
print(f"Fault energy = {fault_energy:.2f} eV/nm2; atom volume = {atomic_volume:.3f} nm3")
print(f"Loop energy per added atom = {energy_per_atom:.4f} eV")
print(f"Equilibrium concentration = {C_equilibrium_cm:.2e} cm^-3")
print(f"Core concentration/C = {core_fraction:.4f} (no unit)")
print(f"Loop areal density = {density_cm:.2e} cm^-2; depth = {surface_depth:.0f} nm")
print(f"Square-lattice constant M = {M:.4f} (no unit)")
print(f"Neighbour rate factor = {neighbour_factor:.4f} (no unit)")
print(f"Layer capture/surface loss = {layer_surface_ratio:.4f} (no unit)")
print(f"Atoms in loop = {atoms:.0f} (count)")
print(f"Filling time at present rate = {filling_time:.3e} s")
print(f"Diffusion time R^2/D = {diffusion_time:.3e} s")
print(f"Mean defects in volume R^3 = {C*R**3:.3e} (count)")
print("PASS")
```

It prints:

```
Loop radius R = 10.0 nm; core radius r = 0.50 nm
Temperature = 1073 K; kT = 0.09246 eV
Diffusivity D = 3.00e-07 cm2/s
Distant concentration C = 5.00e+10 cm^-3
Logarithm ln(8R/r) = 5.0752 (no unit)
Thin-torus capture length = 6.1901 nm = 61.901 angstrom
Numerical torus length = 6.2030 nm = 62.030 angstrom
Disc capture length = 6.3662 nm = 63.662 angstrom
Thin-torus capture rate = 0.11668 s^-1
Numerical torus capture rate = 0.11692 s^-1
Disc capture rate = 0.12000 s^-1
Rate ratio, thin torus/disc = 0.9723 (no unit)
Rate ratio, numerical torus/disc = 0.9744 (no unit)
Crossover R/r: thin 17.381, numerical 17.603 (no unit)
Centre c/C: thin 0.3810, numerical 0.3829 (no unit)
r/R = 0.100: numerical/thin - 1 = 0.6644 %
r/R = 0.050: numerical/thin - 1 = 0.2074 %
r/R = 0.025: numerical/thin - 1 = 0.0622 %
Size table at fixed r; ratios numerical torus/disc have no unit
R = 5 nm: disc R 1.1336; disc R+r 1.0306
R = 10 nm: disc R 0.9744; disc R+r 0.9280
R = 20 nm: disc R 0.8560; disc R+r 0.8352
R = 50 nm: disc R 0.7383; disc R+r 0.7310
R = 100 nm: disc R 0.6689; disc R+r 0.6656
Rate change when r is doubled = 16.35 %
Attachment length = 0.25 nm
Rate change from attachment = -9.07 %
Shear modulus = 400 eV/nm3; Poisson ratio = 0.20
Burgers length = 0.30 nm; defect volume = 0.0050 nm3
Elastic length A = 1.0328 nm; effective core = 0.6287 nm
Rate change from elastic drift (straight-edge estimate) = 4.73 %
Fault energy = 0.40 eV/nm2; atom volume = 0.020 nm3
Loop energy per added atom = 0.1478 eV
Equilibrium concentration = 5.00e+08 cm^-3
Core concentration/C = 0.0495 (no unit)
Loop areal density = 1.00e+10 cm^-2; depth = 100 nm
Square-lattice constant M = 3.8997 (no unit)
Neighbour rate factor = 1.3191 (no unit)
Layer capture/surface loss = 1.0282 (no unit)
Atoms in loop = 4712 (count)
Filling time at present rate = 4.030e+04 s
Diffusion time R^2/D = 3.333e-06 s
Mean defects in volume R^3 = 5.000e-08 (count)
PASS
```
